\section*{Bardeen's transfer matrix element and the position of the separating surface}

\section{A surface that nobody built}

Two quantum wells face each other across a barrier a few nanometres thick. An electron placed in the left well leaks into the right one at a rate governed by a transfer matrix element. Bardeen's expression for that element uses the wave functions of the two isolated wells, evaluated on a surface drawn somewhere inside the barrier. The surface is a device of calculation, with no counterpart in the sample, so a physical rate cannot depend on where it is drawn. Yet each wave function changes by a large factor across the barrier. We ask when the element is independent of the surface, and how it varies when it is not.

\section{States, energies and the surface element}

Let the electron, or the envelope function of a conduction electron, obey
\begin{equation}
H=-\frac{\hbar^2}{2}\nabla\cdot\frac{1}{m(\mathbf r)}\nabla+U(\mathbf r),
\label{H}
\end{equation}
with $U$ real and local and no magnetic field. The mass may differ between layers. At an interface both $\psi$ and the normal component of $(1/m)\nabla\psi$ are continuous.

The left state $\psi_L$, of energy $E_L$, belongs to a structure in which the right well has been replaced by barrier. It satisfies $H\psi_L=E_L\psi_L$ everywhere to the left of the right well. Likewise $\psi_R$, of energy $E_R$, satisfies $H\psi_R=E_R\psi_R$ everywhere to the right of the left well. Inside the barrier both equations hold. Write
\begin{equation}
\Delta=E_L-E_R .
\label{Delta}
\end{equation}
These are total energies, measured from one common zero and including any applied potential. Levels measured from the floors of their own wells may differ while $\Delta=0$.

Let $S$ be a surface inside the barrier that separates the wells, with normal pointing right. Bardeen's element is
\begin{equation}
M(S)=\int_S\mathbf J\cdot d\mathbf S,\qquad
\mathbf J=\frac{\hbar^2}{2m}\left(\psi_R^*\nabla\psi_L-\psi_L\nabla\psi_R^*\right).
\label{M}
\end{equation}
We assume that $\mathbf J$ carries nothing through the sides of the system, either because the states decay there or because periodic boundaries make opposite sides cancel. For positive real states, $\psi_L$ falls and $\psi_R$ rises to the right, so both terms are negative and $M<0$.

\section{Where the element comes from}

Start the electron in $\psi_L$ and admit a small amplitude $c(t)$ of $\psi_R$:
\begin{equation}
\Psi=\psi_Le^{-iE_Lt/\hbar}+c(t)\,\psi_Re^{-iE_Rt/\hbar},\qquad c(0)=0 .
\label{ansatz}
\end{equation}
Inserting this in $i\hbar\,\partial_t\Psi=H\Psi$ and collecting terms gives
\begin{equation}
i\hbar\dot c\,\psi_Re^{-iE_Rt/\hbar}=(H-E_L)\psi_Le^{-iE_Lt/\hbar}
+c\,(H-E_R)\psi_Re^{-iE_Rt/\hbar}.
\end{equation}
Two states cannot satisfy this at every point, so we require only its projection on the normalized $\psi_R$. The last term is then $c$, which is small, times $\langle R|H-E_R|R\rangle$, which is also small because $(H-E_R)\psi_R$ vanishes except in the left well, where $\psi_R$ has only a tail. Dropping it,
\begin{equation}
i\hbar\dot c=T_{RL}\,e^{-i\Delta t/\hbar},\qquad T_{RL}=\langle R|H-E_L|L\rangle .
\label{cdot}
\end{equation}

The volume element $T_{RL}$ involves no surface. To relate it to $M$, write the matrix element of $H$ as
\begin{equation}
\langle R|H|L\rangle=\int\left[\frac{\hbar^2}{2m}\nabla\psi_R^*\cdot\nabla\psi_L+U\psi_R^*\psi_L\right]dV .
\label{form}
\end{equation}
This form needs only first derivatives and remains valid where the mass jumps. Now cut space at $S$. On the left, integrate by parts so that the derivatives act on $\psi_L$, which solves the full equation there:
\begin{align}
\int_{<}[\cdots]\,dV
&=\int_S\frac{\hbar^2}{2m}\psi_R^*\nabla\psi_L\cdot d\mathbf S
+\int_{<}\psi_R^*H\psi_L\,dV\nonumber\\
&=\int_S\frac{\hbar^2}{2m}\psi_R^*\nabla\psi_L\cdot d\mathbf S
+E_L\int_{<}\psi_R^*\psi_L\,dV .
\label{leftpart}
\end{align}
Interfaces add nothing, since $\psi_R^*$ and the normal part of $(1/m)\nabla\psi_L$ are continuous. On the right, move the derivatives onto $\psi_R^*$ instead. The outward normal of that region is opposite to $d\mathbf S$, which supplies a minus sign:
\begin{equation}
\int_{>}[\cdots]\,dV=-\int_S\frac{\hbar^2}{2m}\psi_L\nabla\psi_R^*\cdot d\mathbf S
+E_R\int_{>}\psi_R^*\psi_L\,dV .
\label{rightpart}
\end{equation}
The two surface terms add up to $M(S)$, so
\begin{equation}
\langle R|H|L\rangle=M(S)+E_L\int_{<}\psi_R^*\psi_L\,dV+E_R\int_{>}\psi_R^*\psi_L\,dV .
\label{HRL}
\end{equation}
Subtracting $E_L\langle R|L\rangle$, whose integral runs over both regions, leaves
\begin{equation}
T_{RL}=M(S)-\Delta\int_{>}\psi_R^*\psi_L\,dV .
\label{T}
\end{equation}
If $\Delta=0$, then $M(S)=T_{RL}$. The right side does not know where $S$ is, so neither can the left.

Equation \eqref{HRL} also says what moving the surface means when $\Delta\neq0$. If the overlap $\langle R|L\rangle$ is not zero, it can be written
\begin{equation}
M(S)=\langle R|H|L\rangle-\tilde E\,\langle R|L\rangle ,
\label{Etilde}
\end{equation}
where $\tilde E$ is the average of $E_L$ and $E_R$ weighted by the shares of the overlap lying left and right of $S$. For positive states $\tilde E$ lies between the two energies. Choosing a surface amounts to choosing which energy to subtract, and with a single energy there is nothing to choose.

\section{The change between two surfaces}

The same result follows locally, and this route gives the size of the change. Take the divergence of $\mathbf J$ inside the barrier. The products of gradients cancel, and the wave equations replace the second derivatives:
\begin{align}
\nabla\cdot\mathbf J
&=\psi_R^*\,\nabla\cdot\left(\frac{\hbar^2}{2m}\nabla\psi_L\right)
-\psi_L\,\nabla\cdot\left(\frac{\hbar^2}{2m}\nabla\psi_R^*\right)\nonumber\\
&=\psi_R^*(U-E_L)\psi_L-\psi_L(U-E_R)\psi_R^*
=-\Delta\,\psi_R^*\psi_L .
\label{div}
\end{align}
The potential drops out because it is local and the same for both states. Integrating over the volume between $S_1$ and a surface $S_2$ to its right gives
\begin{equation}
M(S_2)-M(S_1)=-\Delta\int_{S_1}^{S_2}\psi_R^*\psi_L\,dV .
\label{diff}
\end{equation}
For $\Delta=0$ the element depends on neither the position nor the shape of the surface, whatever the form of the barrier.

The conditions can be read from the derivation. If $S$ enters the right well, $\psi_L$ no longer solves the full equation there and \eqref{div} fails. A nonlocal potential would not cancel point by point, and a magnetic field would change the expression for $\mathbf J$.

Why may an elastic rate be calculated with any surface? Integrating \eqref{cdot} gives
\begin{equation}
c(t)=T_{RL}\frac{e^{-i\Delta t/\hbar}-1}{\Delta},\qquad
|c|^2=4|T_{RL}|^2\,\frac{\sin^2(\Delta t/2\hbar)}{\Delta^2}.
\label{prob}
\end{equation}
As a function of $\Delta$ the central peak ends at $|\Delta|=2\pi\hbar/t$. As $t$ grows, the final states that matter crowd towards $\Delta=0$, where $M(S)=T_{RL}$. Two limits apply. Near $\Delta=0$, equation \eqref{prob} is reliable only for $t\ll\hbar/|T_{RL}|$, before the left state is depleted and the neglected terms build up. For $|\Delta|\gg|T_{RL}|$ the amplitude $c$ stays small and the formula holds longer. A steady rate also needs many closely spaced final states, since two sharp levels alone pass the electron back and forth.

\section{Leading dependence in a flat barrier}

Let the barrier have height $V$ and constant mass $m$, and occupy $0<z<d$. In one dimension \eqref{diff} becomes
\begin{equation}
\frac{dM}{ds}=-\Delta\,\psi_R^*(s)\psi_L(s)
\label{dM}
\end{equation}
for a plane at $z=s$. Each isolated well has a barrier that continues without end, so each state is a single exponential:
\begin{equation}
\psi_L=a\,e^{-\kappa_Lz},\quad \psi_R=b\,e^{\kappa_R(z-d)},\quad
\kappa_{L,R}^2=\frac{2m(V-E_{L,R})}{\hbar^2},
\label{exps}
\end{equation}
where $a=\psi_L(0)$ and $b=\psi_R(d)$ are taken real. The derivatives bring down $-\kappa_L$ and $+\kappa_R$. With $\bar\kappa=(\kappa_L+\kappa_R)/2$, \eqref{M} gives
\begin{equation}
M(s)=-\frac{\hbar^2\bar\kappa}{m}\,ab\,e^{-\kappa_Rd}\,e^{(\kappa_R-\kappa_L)s}.
\label{Ms}
\end{equation}
Subtracting the two squares in \eqref{exps} removes $V$:
\begin{equation}
(\kappa_R-\kappa_L)(\kappa_R+\kappa_L)=\frac{2m\Delta}{\hbar^2}
\quad\Rightarrow\quad
\kappa_R-\kappa_L=\frac{m\Delta}{\hbar^2\bar\kappa}.
\label{dk}
\end{equation}
Hence, measured from a reference plane $s_0$,
\begin{equation}
\frac{M(s)}{M(s_0)}=\exp\left[\frac{m\Delta(s-s_0)}{\hbar^2\bar\kappa}\right]
\simeq1+\frac{m\Delta}{\hbar^2\bar\kappa}(s-s_0).
\label{lead}
\end{equation}
The leading dependence is linear in both the energy mismatch and the displacement. The next term is half the square of the linear one.

The sign has a simple origin. The state of higher energy sees a lower barrier and decays more slowly. If that is the left state, $\Delta>0$, the product $\psi_L\psi_R$ grows to the right and so does $|M|$. The magnitude is larger near the well with the lower level.

At the middle plane the exponents in \eqref{Ms} combine to $-\kappa_Rd+(\kappa_R-\kappa_L)d/2=-\bar\kappa d$, so
\begin{equation}
M(d/2)=-\frac{\hbar^2\bar\kappa}{m}\,ab\,e^{-\bar\kappa d}.
\label{mid}
\end{equation}
This treats the two decay constants alike, but it does not make $M(d/2)$ equal to the volume element $T_{RL}$ of \eqref{cdot}. By \eqref{T}, the two differ for $\Delta\neq0$ whenever the overlap to the right of the surface is not zero.

Define $\tau=md/(\hbar\bar\kappa)$, the thickness divided by the velocity $\hbar\bar\kappa/m$. The leading change across the whole barrier is then $\Delta\tau/\hbar$. The linear form requires $|\Delta|\tau/\hbar\ll1$. At fixed $\Delta$ it fails once the barrier is thick enough, and this happens at a smaller thickness near the barrier top, where $\bar\kappa$ is small. Applied to \eqref{prob}, the change within the central peak is, to leading order, at most $2\pi\tau/t$, which is negligible once $t\gg2\pi\tau$.

Motion along the layers alters little. If both states carry the factor $e^{i\mathbf k\cdot\boldsymbol\rho}$, each $\kappa^2$ gains the same $k^2$, which cancels in \eqref{dk}. Equation \eqref{lead} survives with total energies in $\Delta$ and with $\bar\kappa$ evaluated from $\kappa_{L,R}^2=2m(V-E_{L,R})/\hbar^2+k^2$.

\section{A barrier that varies slowly}

For a barrier with $U(z)$ and $m(z)$, let $w=\psi'/\psi$. The wave equation $(\psi'/m)'=(\kappa^2/m)\psi$, with $\kappa(z)$ the local decay constant, becomes
\begin{equation}
m\left(\frac{w}{m}\right)'+w^2=\kappa^2 .
\label{ric}
\end{equation}
When the first term is small, $w\simeq-\kappa$ for the left state and $w\simeq+\kappa$ for the right one. Putting $w=\pm\kappa+w_1$ and keeping first order in the gradient gives $\pm m(\kappa/m)'\pm2\kappa w_1=0$, or $w_1=-m(\kappa/m)'/(2\kappa)$. This is the same for both signs. It therefore cancels in the difference $w_L-w_R$ that enters $M$, up to terms that also carry a factor $\Delta$. Thus $M\simeq-(\hbar^2\kappa/m)\psi_R^*\psi_L$, and dividing \eqref{dM} by it gives
\begin{equation}
\ln\frac{M(s_2)}{M(s_1)}\simeq\Delta\int_{s_1}^{s_2}\frac{m(z)}{\hbar^2\kappa(z)}\,dz ,
\label{slow}
\end{equation}
with $\kappa$ taken at the mean energy.

As a test, the wave equation was integrated numerically for $U=0.26+0.02z$ (eV) and $m=0.088+0.002z$ (free-electron masses), with $z$ in nm and both linear profiles continued from $z=-4$ to $8$ nm. With both states at 75 meV, $M$ was constant over $0<z<4$ nm to a relative spread of about $3\times10^{-15}$, although the barrier is not flat. With $E_L=75$ and $E_R=60$ meV, $\ln|M|$ rose by 0.0502 over the first 2 nm and by 0.0470 over the next 2 nm. Equation \eqref{slow} gives 0.0501 and 0.0469. The third digit depends on how the barrier continues: with $U$ and $m$ held constant outside $0<z<4$ nm the rises are 0.0499 and 0.0471. The rise is slower on the right because the barrier is higher there and $m/\kappa$ smaller.

\section{Curved surfaces and a sharp tip}

Freedom of shape is useful when one electrode is a tip. In a flat barrier with decay constant $\kappa$, let $\psi_R=e^{-\kappa r}/r$ (unnormalized) around a centre $\mathbf r_0$, and let $\psi_L$ have the same energy. Continue both barrier solutions through the whole region above $S$, with $\psi_L$ decaying upwards, so that no flux escapes at infinity. Between $S$ and a small sphere around $\mathbf r_0$ we have $\nabla\cdot\mathbf J=0$, so whatever crosses $S$ upwards must enter the sphere:
\begin{equation}
M=-\lim_{r\to0}4\pi r^2\,\frac{\hbar^2}{2m}
\left(\psi_R\partial_r\psi_L-\psi_L\partial_r\psi_R\right)
=-4\pi\frac{\hbar^2}{2m}\psi_L(\mathbf r_0).
\label{tip}
\end{equation}
The first term vanishes as $r^2/r$. In the second, $\partial_r\psi_R\to-1/r^2$ cancels the area. The element samples the left state at one point.

For a numerical test, take lengths in units of $1/\kappa_L$, a left state $J_0(0.4\rho)e^{-qz}$ with $q^2=1+0.4^2$, and a tip centred at $z=3$. The plane $z=0.5$ was compared with the bulging surface $z=0.5+e^{-\rho^2/2}$. At equal energies the two elements agree to rounding error. With $\kappa_R=1.1\,\kappa_L$, so that $\Delta>0$, the bulge towards the tip raises $|M|$ by 3.6\%.

\section{Two coupled wells}

Take wells of 6.0 nm (left) and 7.0 nm (right), a 4.0 nm barrier, a band offset of 0.30 eV, and masses of 0.067 in the wells and 0.092 in the barrier. These are rough values for GaAs wells with AlGaAs barriers and do not describe one exact composition. At an aluminium fraction of 0.30 the offset is nearer 0.23 eV, which would raise the magnitude of $M(d/2)$ found below from 1.53 to about 2.3 meV but leave its relative change across the barrier near 8\%. With both floors at zero, the narrower well has the higher level:
\begin{equation}
E_L=65.35,\quad E_R=53.34,\quad \Delta=12.01\ \text{meV}.
\end{equation}
The mean decay constant is $\bar\kappa=0.7623$ nm$^{-1}$, and the amplitudes at the barrier faces are $a=0.2429$ and $b=0.2105$ nm$^{-1/2}$. With $\hbar^2/(2m_e)=0.03810$ eV\,nm$^2$,
\begin{equation}
\frac{\hbar^2\bar\kappa}{m}=\frac{2(0.03810)(0.7623)}{0.092}=0.631\ \text{eV\,nm},
\end{equation}
and \eqref{mid} gives
\begin{equation}
M(d/2)=-(0.631)(0.2429)(0.2105)\,e^{-3.049}\ \text{eV}=-1.53\ \text{meV}.
\end{equation}
The leading change across the barrier is
\begin{equation}
\frac{m\Delta d}{\hbar^2\bar\kappa}=\frac{(0.01201)(4.0)}{0.631}=0.076 .
\end{equation}
Evaluated directly, $M$ is $-1.473$ meV at the left face and $-1.590$ meV at the right face, a rise in magnitude of 7.9\%. The linear term gives 7.6\%, and half its square supplies the remaining 0.3\%. In $|M|^2$ the rise is 16\%. The time $\tau$ is 4.2 fs.

The volume element $T_{RL}$ is $-1.650$ meV, outside the range spanned by the two faces. By \eqref{T} this is because the overlap inside the right well also counts. Subtracting $E_R$ instead of $E_L$ gives $-1.421$ meV. The gap between these values, 0.229 meV, is $\Delta$ times the total overlap 0.0191, of which the barrier holds about half.

Now lower the floor of the left well until the levels meet. This takes 13.01 meV, more than $\Delta$, because the deeper well holds its level about 1 meV higher above its floor. The element is then $-1.479$ meV at both faces and in the middle.

At resonance $M$ also fixes the splitting of the pair. With common energy $E_0$, the two-state condition is
\begin{equation}
(H_{LL}-E)(H_{RR}-E)=\left|H_{RL}-E\langle R|L\rangle\right|^2 .
\end{equation}
By \eqref{HRL}, $H_{RL}-E\langle R|L\rangle=M+(E_0-E)\langle R|L\rangle$. The second term is a product of two small quantities, and $H_{LL}-E_0$ and $H_{RR}-E_0$ are of second order in the tails. To leading order $E=E_0\pm|M|$, and the gap is $2|M|=2.958$ meV. Diagonalizing the complete double well on a grid gives 2.957 meV, with a shift below $10^{-4}$ meV when the grid step is halved from 0.02 to 0.01 nm.

\section{What a real structure changes}

The model assumes parabolic bands, sharp levels, perfect layers and no charge. Letting each mass vary linearly with energy, with rough gaps of 1.4 eV (well) and 1.8 eV (barrier), multiplies $e^{-\bar\kappa d}$ by 1.24 and lowers $(\kappa_R-\kappa_L)d$ from 7.6\% to 6.1\%. One extra monolayer of barrier, about 0.28 nm, multiplies the exponential by 0.81. Each of these changes of the exponential exceeds the 7.9\% by which $M$ varies across the barrier in this example.

The mismatch itself is fragile. Two opposite sheet charges of $10^{11}$ cm$^{-2}$, one on each side of the pair of wells, with relative permittivity 13, produce a field of 0.014 MV/cm between them and shift the well centres by 15 meV relative to each other. That exceeds $\Delta$: depending on sign, the mismatch becomes about $-3$ or $+27$ meV. Widening the left well by a monolayer lowers its level by 3.7 meV. An assumed lifetime of 200 fs broadens a level by 3.3 meV, and a mismatch of that size changes $M$ across the barrier by 2.1\%. At 300 K, an in-plane energy $k_BT$ lowers the effective barrier by $k_BT(1-0.067/0.092)=7.0$ meV, because the same in-plane wave number costs less energy in the heavier barrier. With the confinement energies held fixed, the exponential then grows by 4.6\%. In the lowered barrier these energies also fall, by about 0.5 meV, which reduces the growth to about 4.3\%.

\section*{Numbers as computed}
\begin{verbatim}
Inputs: offset 0.30 eV; masses well 0.067, barrier 0.092 m_e
Inputs: left well 6.0 nm, right well 7.0 nm, barrier 4.0 nm
hbar^2/(2 m_e) = 0.038100 eV nm^2
-- detuned wells
E_L = 65.347 meV, E_R = 53.335 meV
Delta = E_L - E_R = 12.012 meV
kappa_L = 0.75274, kappa_R = 0.77177, mean = 0.76225 1/nm
psi_L at left face = 0.24293 nm^-1/2
psi_R at right face = 0.21046 nm^-1/2
M at left face = -1.4731 meV
M at middle = -1.5302 meV
M at right face = -1.5896 meV
Leading relative change over barrier = 7.610 %
Actual M(right)/M(left) - 1 = 7.908 %
Actual |M|^2 ratio - 1 = 16.440 %
Leading relative change per nm = 1.903 %/nm
Traversal time m d/(hbar kbar) = 4.170 fs
Overlap integral: barrier 0.00970, all space 0.01906
Volume element <R|H-E_L|L> = -1.6498 meV
Volume element <L|H-E_R|R> = -1.4209 meV
-- aligned wells
Left floor lowered by 13.011 meV; common level 53.335 meV
M left, middle, right = -1.4788, -1.4788, -1.4788 meV
2|M| = 2.9576 meV
Diagonalized gap = 2.9571 meV (grid step 0.01 nm)
Gap shift from grid 0.02 to 0.01 nm = -0.034 ueV
2|M| relative to gap, minus 1 = 0.016 %
-- general tests
Graded barrier: inputs E_L 75, E_R 60 meV
Graded barrier, equal energies: relative spread of M = 2.7e-15
Graded, 0-2 nm: ln ratio 0.05015, slow law 0.05006
Graded, 2-4 nm: ln ratio 0.04697, slow law 0.04692
Tip, equal energies: bulged/flat - 1 = -6.7e-16
Tip, kappa_R/kappa_L = 1.1: bulged/flat - 1 = 3.603 %
-- neglected effects (rough inputs)
Nonparabolic (gaps 1.4, 1.8 eV): Delta = 12.219 meV
  change of ln|M| over barrier = 6.119 %
  factor on exp(-kbar d) = 1.243
Sheet charge 1e+11 cm^-2, eps_r 13: field 0.0139 MV/cm
  shift between well centres = 14.62 meV
  drop over barrier = 5.57 meV
Lifetime 200 fs: broadening hbar/tau = 3.29 meV
  change of M over barrier for that mismatch = 2.09 %
In-plane energy kT at 300 K = 25.85 meV
  barrier lowering 7.02 meV, factor on exp(-kappa d) = 1.046
Monolayer 0.28 nm: left level shift = -3.74 meV
  factor on exp(-kbar d) for thicker barrier = 0.808
\end{verbatim}
